# Why integer Lorentzian voltage pulses give minimal partition noise: a numerical check

```python
"""
Result under test: a Lorentzian voltage pulse e*V(t) = 2 n hbar w/(t^2+w^2), n a
positive integer, lets electrons absorb energy but never emit it. At zero
temperature it lifts n electrons over an intact Fermi sea (no holes), and a
scatterer of transmission D gives the charge variance e^2 D (1-D) n, the minimum.

Symbols: w half-width; phase = integral of e*V/hbar; u = exp(-i phase);
p = amplitude to absorb a given energy; N_e, N_h = electrons and holes per pulse;
q = charge per pulse in units of e; a = exp(-2 pi w/period).
Periodic trains use period = 1, energies in units of h/period (level spacing),
and "rate" = e*V/hbar sampled over one period.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, expit

TWO_PI = 2 * np.pi


# ---------- isolated pulse, units w = hbar = 1 ----------
def isolated_phase(t, n):
    return n * np.pi + 2 * n * np.arctan(t)


def amplitude_by_quadrature(energy, n):
    """Fourier integral of u - 1 (elastic delta function removed)."""
    k = abs(energy)
    even = quad(lambda t: np.cos(isolated_phase(t, n)) - 1, 0, np.inf,
                weight='cos', wvar=k, limlst=200)[0]
    odd = quad(lambda t: np.sin(isolated_phase(t, n)), 0, np.inf,
               weight='sin', wvar=k, limlst=200)[0]
    return 2 * (even + np.sign(energy) * odd)


def amplitude_formula(energy, n):
    if energy < 0:
        return 0.0
    return -4 * np.pi * np.exp(-energy) * eval_genlaguerre(n - 1, 1, 2 * energy)


for time in (-1.3, 0.7):
    area = quad(lambda s: 2 * 2 / (s * s + 1), -np.inf, time)[0]
    assert abs(area - isolated_phase(time, 2)) < 1e-7
for n in (1, 2, 3):
    for energy in (-2.0, -1.0, -0.4, 0.4, 1.0, 2.0):
        difference = amplitude_by_quadrature(energy, n) - amplitude_formula(energy, n)
        assert abs(difference) < 1e-5, (n, energy, difference)
    electrons = quad(lambda x: x * amplitude_formula(x, n)**2 / TWO_PI**2, 0, 60,
                     limit=200)[0]
    assert abs(electrons - n) < 1e-7
p_absorb = amplitude_by_quadrature(1.0, 1)
p_emit = amplitude_by_quadrature(-1.0, 1)


# ---------- periodic trains ----------
def grid(size):
    return np.arange(size) / size


def lorentz_rate(width, size=1024, center=0.0):
    """Closed sum of Lorentzians repeated with period 1, one flux quantum each."""
    angle = TWO_PI * (grid(size) - center)
    return TWO_PI * np.sinh(TWO_PI * width) / (np.cosh(TWO_PI * width) - np.cos(angle))


def gauss_rate(sigma, size=1024):
    t = grid(size)
    images = sum(np.exp(-(t - k)**2 / (2 * sigma**2)) for k in range(-3, 5))
    return TWO_PI * images / (sigma * np.sqrt(TWO_PI))


def charge_and_ac_factor(rate):
    """Mean charge q and exp(-i phase) of the zero-mean part of the voltage."""
    size = len(rate)
    harmonics = np.fft.fft(rate)
    order = np.fft.fftfreq(size, 1 / size)
    q = harmonics[0].real / size / TWO_PI
    harmonics[0] = 0
    order[0] = 1
    phase = np.fft.ifft(harmonics / (1j * TWO_PI * order)).real
    return q, np.exp(-1j * phase)


def absorption_spectrum(rate):
    """Absorbed energies (dc part included) and their amplitudes."""
    q, factor = charge_and_ac_factor(rate)
    size = len(rate)
    return np.fft.fftfreq(size, 1 / size) + q, np.fft.ifft(factor)


def electrons_holes(rate):
    energy, amplitude = absorption_spectrum(rate)
    weight = energy * np.abs(amplitude)**2
    return weight[energy > 0].sum(), -weight[energy < 0].sum()


WINDOW = np.arange(-60, 60)
LEVELS = np.arange(-140, 140)


def driven_orbitals(rate):
    """Multiply each orbital by u(t) in time, then project on energy levels."""
    q, factor = charge_and_ac_factor(rate)
    assert abs(q - round(q)) < 1e-10
    t = grid(len(rate))[:, None]
    u = factor[:, None] * np.exp(-1j * TWO_PI * round(q) * t)
    driven = u * np.exp(-1j * TWO_PI * t * LEVELS)
    return np.exp(1j * TWO_PI * t * WINDOW).T @ driven / len(rate)


def correlation(orbitals, occupation):
    return (orbitals * occupation) @ orbitals.conj().T


def charge_variance(matrix):
    return np.trace(matrix - matrix @ matrix).real


# worked example: rough typical values for a GaAs quantum point contact
half_width = 15e-12      # s
repetition = 5e9         # Hz
transmission = 0.3
temperature = 0.030      # K
barrier_energy = 1.0     # meV, hbar*omega of the saddle
sheet_density = 2e15     # 1/m^2
mass = 0.067 * const.m_e
path = 2e-6              # m, contact to scatterer
reflection = 1 - transmission
width = half_width * repetition
a = np.exp(-TWO_PI * width)

# closed voltage sum against an explicit sum of Lorentzians
images = np.arange(-20000, 20001)
explicit = np.sum(2 * width / ((100 / 1024 - images)**2 + width**2))
assert abs(explicit - lorentz_rate(width)[100]) < 1e-4

# train amplitudes; the numerical phase is zero at the peak, the formula has pi there
energy, amplitude = absorption_spectrum(lorentz_rate(width))
level = np.rint(energy).astype(int)
expected = np.where(level > 0, -(1 - a * a) * a**(np.maximum(level, 1) - 1.0), 0)
expected[level == 0] = a
assert np.max(np.abs(-amplitude - expected)) < 1e-11

# pulses: explicit orbitals against the counting integrals and the noise law
sea = np.diag((WINDOW < 0).astype(float))
sigma = 2 * width / np.sqrt(8 * np.log(2))   # same full width at half maximum
cosine = TWO_PI * (1 - np.cos(TWO_PI * grid(1024)))
two_widths = lorentz_rate(width) + lorentz_rate(0.12, center=0.23)
pulses = {'Lorentzian': lorentz_rate(width), 'Gaussian': gauss_rate(sigma),
          'cosine': cosine, 'double': 2 * lorentz_rate(width), 'unequal': two_widths}
counts = {}
variances = {}
for name, rate in pulses.items():
    orbitals = driven_orbitals(rate)
    left = correlation(orbitals, (LEVELS < 0).astype(float))
    filling = np.diag(left).real
    n_e, n_h = electrons_holes(rate)
    assert abs(filling[WINDOW >= 0].sum() - n_e) < 1e-8
    assert abs((1 - filling[WINDOW < 0]).sum() - n_h) < 1e-8
    outgoing = transmission * left + reflection * sea
    variance = charge_variance(outgoing)
    assert abs(variance - transmission * reflection * (n_e + n_h)) < 1e-8
    counts[name] = (n_e, n_h)
    variances[name] = variance
    if name in ('Lorentzian', 'double', 'unequal'):
        n = 1 if name == 'Lorentzian' else 2
        assert n_h < 1e-10 and abs(n_e - n) < 1e-9
        added = np.linalg.eigvalsh(left - sea)
        assert np.allclose(added[-n:], 1, atol=1e-8)
        assert np.max(np.abs(added[:-n])) < 1e-8
        for angle in (0.6, 1.9, 3.0):
            z = np.exp(1j * angle)
            sea_count = np.sum(WINDOW < 0)
            counting = np.linalg.det(np.eye(len(WINDOW)) + (z - 1) * outgoing)
            counting *= z**(-float(sea_count))
            assert abs(counting - (reflection + transmission * z)**n) < 1e-8
    else:
        assert n_h > 1e-4

# energy distribution of the single excited electron
orbitals = driven_orbitals(lorentz_rate(width))
left = correlation(orbitals, (LEVELS < 0).astype(float))
above = WINDOW >= 0
packet = np.diag(left).real[above]
assert np.allclose(packet, (1 - a * a) * a**(2.0 * WINDOW[above]), atol=1e-10)

# reversed pulse: holes only
reverse_e, reverse_h = electrons_holes(-lorentz_rate(width))
assert reverse_e < 1e-10 and abs(reverse_h - 1) < 1e-9

# bound on random unit-charge voltages with four harmonics
rng = np.random.default_rng(5)
random_holes = []
for _ in range(200):
    rate = np.ones(1024)
    for k in range(1, 5):
        c, s = rng.normal(size=2)
        rate += c * np.cos(TWO_PI * k * grid(1024)) + s * np.sin(TWO_PI * k * grid(1024))
    n_e, n_h = electrons_holes(TWO_PI * rate)
    assert abs(n_e - n_h - 1) < 1e-9
    random_holes.append(n_h)
assert min(random_holes) > 1e-6

# non-integer charge: extra excitations, growing with the log of the period
charge_scan = {q: sum(electrons_holes(q * lorentz_rate(width)))
               for q in (0.5, 1.0, 1.5, 2.0)}
sparse = [sum(electrons_holes(0.5 * lorentz_rate(1 / m, 2**15))) for m in (400, 800)]
log_growth = (sparse[1] - sparse[0]) / np.log(2)
log_law = 2 * np.sin(np.pi * 0.5)**2 / np.pi**2
assert abs(log_growth - log_law) < 2e-3

# temperature: full correlation matrices, averaged over the level offset
hbar_w = const.hbar / half_width / const.e * 1e6            # micro-eV
quantum = const.h * repetition / const.e * 1e6              # micro-eV
thermal = const.k * temperature / const.e * 1e6             # micro-eV
theta = thermal / quantum
excess = []
for offset in np.arange(16) / 16:
    hot_left = correlation(orbitals, expit(-(LEVELS + offset) / theta))
    hot_right = np.diag(expit(-(WINDOW + offset) / theta))
    hot_out = transmission * hot_left + reflection * hot_right
    excess.append(charge_variance(hot_out) - charge_variance(hot_right))
hot_factor = np.mean(excess) / (transmission * reflection)
m = np.arange(1, 200)
probability = (1 - a * a)**2 * a**(2.0 * (m - 1))
hot_formula = np.sum(probability * (m / np.tanh(m / (2 * theta)) - 2 * theta))
assert abs(hot_factor - hot_formula) < 1e-8

# energy-dependent transmission: one electron still gives a binomial variance
def saddle(energy_mev):
    return expit(np.log(transmission / reflection) + TWO_PI * energy_mev / barrier_energy)


D_levels = saddle(WINDOW * quantum * 1e-3)
t_diag = np.sqrt(D_levels)
mixed = t_diag[:, None] * left * t_diag + np.diag(1 - D_levels) * sea
D_packet = np.sum(packet * D_levels[above])
assert abs(charge_variance(mixed) - D_packet * (1 - D_packet)) < 1e-8
D_mean = quad(lambda x: np.exp(-x) * saddle(x * hbar_w / 2 * 1e-3), 0, 50)[0]

# generator limited to four harmonics
spectrum = np.fft.rfft(lorentz_rate(width))
spectrum[5:] = 0
limited_holes = electrons_holes(np.fft.irfft(spectrum, 1024))[1]

# band curvature: arrival delay between the Fermi energy and the mean packet energy
fermi = np.pi * const.hbar**2 * sheet_density / mass
mean_energy = const.hbar / (2 * half_width)
delay = path / np.sqrt(2 * fermi / mass) - path / np.sqrt(2 * (fermi + mean_energy) / mass)

# convergence of the Gaussian result with the time grid
grid_shift = abs(electrons_holes(gauss_rate(sigma, 2048))[1] - counts['Gaussian'][1])
assert grid_shift < 1e-9

peak_voltage = 2 * const.hbar / (const.e * half_width) * 1e6
current = 2 * const.e * repetition * transmission * 1e9
noise_unit = 2 * 2 * const.e**2 * repetition                # two spins, one-sided
noise = {name: noise_unit * variances[name] for name in pulses}

print("ISOLATED PULSE, n = 1, without elastic delta")
print(f"p at energy +hbar/w: {p_absorb:.5f} w")
print(f"|p| at energy -hbar/w: {abs(p_emit):.1e} w")
print("EXAMPLE INPUTS (rough GaAs point contact)")
print(f"half-width w: {half_width*1e12:.1f} ps")
print(f"repetition rate: {repetition*1e-9:.1f} GHz")
print(f"transmission D: {transmission:.2f}")
print(f"temperature: {temperature*1e3:.0f} mK")
print(f"saddle energy: {barrier_energy:.1f} meV")
print(f"sheet density: {sheet_density*1e-4:.1e} cm^-2")
print(f"effective mass: {mass/const.m_e:.3f} m_e")
print(f"path to scatterer: {path*1e6:.1f} um")
print("SCALES")
print(f"w/period: {width:.4f}; a = {a:.5f}")
print(f"peak voltage above zero, single pulse: {peak_voltage:.2f} uV")
print(f"hbar/w: {hbar_w:.2f} ueV")
print(f"mean electron energy, single pulse: {hbar_w/2:.2f} ueV")
print(f"photon energy h*f: {quantum:.2f} ueV")
print(f"thermal energy kT: {thermal:.3f} ueV")
print("TRAIN AMPLITUDES, Lorentzian, n = 1")
for k in (-1, 0, 1, 2, 3):
    print(f"|p_{k}|^2: {abs(amplitude[level == k][0])**2:.5f}")
print("ELECTRONS AND HOLES PER PULSE AND SPIN, T = 0")
for name in ('Lorentzian', 'Gaussian', 'cosine'):
    print(f"{name}: N_e = {counts[name][0]:.5f}, N_h = {abs(counts[name][1]):.5f}")
print(f"Gaussian N_h shift, grid doubled: {grid_shift:.1e}")
print(f"smallest N_h of 200 random pulses: {min(random_holes):.4f}")
print("LORENTZIAN TRAIN OF CHARGE q, T = 0")
for q, total in charge_scan.items():
    print(f"q = {q:.1f}: N_e+N_h = {total:.5f}, minus q = {abs(total-q):.5f}")
print(f"q = 0.5 growth per ln(period/w): {log_growth:.4f}")
print(f"predicted growth: {log_law:.4f}")
print("CURRENT AND NOISE, two spins, T = 0")
print(f"mean current: {current:.4f} nA")
print(f"variance per pulse and spin: {variances['Lorentzian']:.5f} e^2")
for name in ('Lorentzian', 'Gaussian', 'cosine'):
    print(f"noise, {name}: {noise[name]*1e28:.4f} e-28 A^2/Hz")
print("NEGLECTED EFFECTS")
print(f"excess noise at temperature / T = 0: {hot_factor:.4f}")
print(f"N_h with four voltage harmonics: {limited_holes:.5f}")
print(f"packet-averaged D of saddle: {D_mean:.4f}")
print(f"D(1-D) with averaged D: {D_mean*(1-D_mean):.4f}")
print(f"Fermi energy: {fermi/const.e*1e3:.2f} meV")
print(f"delay from band curvature: {delay*1e12:.4f} ps")
print("all tests passed")
```

Printed output:

```
ISOLATED PULSE, n = 1, without elastic delta
p at energy +hbar/w: -4.62291 w
|p| at energy -hbar/w: 1.4e-10 w
EXAMPLE INPUTS (rough GaAs point contact)
half-width w: 15.0 ps
repetition rate: 5.0 GHz
transmission D: 0.30
temperature: 30 mK
saddle energy: 1.0 meV
sheet density: 2.0e+11 cm^-2
effective mass: 0.067 m_e
path to scatterer: 2.0 um
SCALES
w/period: 0.0750; a = 0.62423
peak voltage above zero, single pulse: 87.76 uV
hbar/w: 43.88 ueV
mean electron energy, single pulse: 21.94 ueV
photon energy h*f: 20.68 ueV
thermal energy kT: 2.585 ueV
TRAIN AMPLITUDES, Lorentzian, n = 1
|p_-1|^2: 0.00000
|p_0|^2: 0.38966
|p_1|^2: 0.37251
|p_2|^2: 0.14515
|p_3|^2: 0.05656
ELECTRONS AND HOLES PER PULSE AND SPIN, T = 0
Lorentzian: N_e = 1.00000, N_h = 0.00000
Gaussian: N_e = 1.02747, N_h = 0.02747
cosine: N_e = 1.01399, N_h = 0.01399
Gaussian N_h shift, grid doubled: 6.9e-18
smallest N_h of 200 random pulses: 0.0352
LORENTZIAN TRAIN OF CHARGE q, T = 0
q = 0.5: N_e+N_h = 0.61993, minus q = 0.11993
q = 1.0: N_e+N_h = 1.00000, minus q = 0.00000
q = 1.5: N_e+N_h = 1.52812, minus q = 0.02812
q = 2.0: N_e+N_h = 2.00000, minus q = 0.00000
q = 0.5 growth per ln(period/w): 0.2024
predicted growth: 0.2026
CURRENT AND NOISE, two spins, T = 0
mean current: 0.4807 nA
variance per pulse and spin: 0.21000 e^2
noise, Lorentzian: 1.0781 e-28 A^2/Hz
noise, Gaussian: 1.1374 e-28 A^2/Hz
noise, cosine: 1.1083 e-28 A^2/Hz
NEGLECTED EFFECTS
excess noise at temperature / T = 0: 0.8476
N_h with four voltage harmonics: 0.00170
packet-averaged D of saddle: 0.3304
D(1-D) with averaged D: 0.2212
Fermi energy: 7.15 meV
delay from band curvature: 0.0158 ps
all tests passed
```
